# The Grüneisen parameter of a nearest-neighbour chain: a numerical check

```python
"""Gruneisen parameter of a straight chain with nearest-neighbour bonds.

Result under test, for every longitudinal mode at fixed phase per bond:
    gamma = -d ln(omega)/d ln(a) = -a0 V'''(a0) / (2 V''(a0))
V(r): bond potential, a0: spacing with V'(a0) = 0, omega: mode frequency.
K = V''(a0) is the bond stiffness. Units: eV, nm, K unless labelled.
Frequencies come from a numerical Hessian of the total energy of a ring.
Example: Morse bond, rough parameters in the regime of a gold atomic chain.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

DEPTH, ALPHA, A0, MASS_U = 1.2, 16.0, 0.26, 197.0
STRETCH = 0.01
T_COLD, T_ROOM = 4.0, 300.0
KB = const.k / const.e                      # eV/K
N_ATOMS = 8

r = sp.symbols("r", positive=True)


def with_derivatives(expression):
    """Numerical functions V, V', V'', V''' of the bond length."""
    return [sp.lambdify(r, sp.diff(expression, r, n), "numpy")
            for n in range(4)]


morse_expr = DEPTH * (1 - sp.exp(-ALPHA * (r - A0)))**2
morse = with_derivatives(morse_expr)
K = float(morse[2](A0))
V3 = float(morse[3](A0))
gamma = -A0 * V3 / (2 * K)

harmonic_expr = K * (r - A0)**2 / 2
cubic_expr = harmonic_expr + V3 * (r - A0)**3 / 6
quartic_expr = cubic_expr + 2.0e5 * (r - A0)**4 / 24
lj_expr = DEPTH * ((A0 / r)**12 - 2 * (A0 / r)**6)


def ring_energy(u, spacing, V, transverse=False, second=False):
    """Total energy; u is along the chain, or across it if transverse."""
    difference = np.roll(u, -1) - u
    if transverse:
        length = np.sqrt(spacing**2 + difference**2)
    else:
        length = spacing + difference
    energy = np.sum(V(length))
    if second:
        energy += np.sum(V(2 * spacing + np.roll(u, -2) - u))
    return energy


def ring_gradient(u, spacing, V, **options):
    """Gradient by the complex-step method."""
    gradient = np.zeros(N_ATOMS)
    for i in range(N_ATOMS):
        shifted = u.astype(complex)
        shifted[i] += 1e-20j
        gradient[i] = ring_energy(shifted, spacing, V, **options).imag / 1e-20
    return gradient


def ring_hessian(spacing, V, **options):
    step = 1e-5
    columns = []
    for j in range(N_ATOMS):
        u = np.zeros(N_ATOMS)
        u[j] = step
        columns.append((ring_gradient(u, spacing, V, **options)
                        - ring_gradient(-u, spacing, V, **options))
                       / (2 * step))
    H = np.array(columns).T
    return (H + H.T) / 2


def mode_gammas(spacing, V, **options):
    """-d ln omega/d ln a of each mode, uniform translation left out."""
    eps = 1e-4
    up = np.linalg.eigvalsh(ring_hessian(spacing * np.exp(eps), V, **options))
    down = np.linalg.eigvalsh(ring_hessian(spacing * np.exp(-eps), V,
                                           **options))
    return -0.25 * np.log(up[1:] / down[1:]) / eps


# --- main result, for potentials of different shape
gammas_morse = mode_gammas(A0, morse[0])
assert np.allclose(gammas_morse, gamma, rtol=1e-5)
assert np.isclose(gamma, 1.5 * ALPHA * A0, rtol=1e-10)
lj = with_derivatives(lj_expr)
gamma_lj = -A0 * lj[3](A0) / (2 * lj[2](A0))
gammas_lj = mode_gammas(A0, lj[0])
assert np.allclose(gammas_lj, gamma_lj, rtol=1e-5)
assert np.isclose(gamma_lj, 10.5, rtol=1e-10)

# --- the cubic term is the cause: none without it, no change from quartic
gammas_harmonic = mode_gammas(A0, with_derivatives(harmonic_expr)[0])
assert np.max(np.abs(gammas_harmonic)) < 1e-6
for expression in (cubic_expr, quartic_expr):
    found = mode_gammas(A0, with_derivatives(expression)[0])
    assert np.allclose(found, gamma, rtol=1e-4)

# --- dispersion, and the different answer at fixed wave number
signed_index = (np.arange(N_ATOMS) + N_ATOMS // 2) % N_ATOMS - N_ATOMS // 2


def bloch_square(q, H):
    """mass * omega^2 for phase q per bond, from one row of the Hessian."""
    return np.sum(H[0] * np.cos(q * signed_index))


H0 = ring_hessian(A0, morse[0])
for q in (0.3, 1.1, 2.9):
    assert np.isclose(bloch_square(q, H0), 4 * K * np.sin(q / 2)**2,
                      rtol=1e-6)


def gamma_fixed_k(q):
    eps = 1e-4
    values = [bloch_square(q * np.exp(s), ring_hessian(A0 * np.exp(s),
                                                       morse[0]))
              for s in (eps, -eps)]
    return -0.25 * np.log(values[0] / values[1]) / eps


for q in (0.5, 2.0):
    assert np.isclose(gamma_fixed_k(q), gamma - (q / 2) / np.tan(q / 2),
                      rtol=1e-5)
gamma_sound = gamma_fixed_k(0.02)
assert np.isclose(gamma_sound, gamma - 1, rtol=1e-4)

# --- cubic energy written with gamma
pattern = 1e-4 * np.array([0., 1., 2., 3., 0., 0., 0., 0.])
odd_energy = (ring_energy(pattern, A0, morse[0])
              - ring_energy(-pattern, A0, morse[0])) / 2
bond_changes = np.roll(pattern, -1) - pattern
assert np.isclose(odd_energy, -gamma * K / (3 * A0) * np.sum(bond_changes**3),
                  rtol=1e-3)

# --- no energy-conserving merger of two phonons on the single branch
n_grid = 40
branch = np.sqrt(np.abs([bloch_square(2 * np.pi * j / n_grid, H0)
                         for j in range(n_grid)]))
mismatch = min(branch[i] + branch[j] - branch[(i + j) % n_grid]
               for i in range(1, n_grid) for j in range(1, n_grid))
assert mismatch > 1e-5 * branch.max()


# --- classical thermal expansion of one bond, by quadrature
def mean_extension(T):
    x = np.linspace(-0.10, 0.15, 40001)
    weight = np.exp(-morse[0](A0 + x) / (KB * T))
    return np.sum(x * weight) / np.sum(weight)


for T in (5.0, 10.0):
    assert np.isclose(mean_extension(T), gamma * KB * T / (A0 * K), rtol=0.01)
expansion_coefficient = gamma * KB / (A0**2 * K)
extension_room = mean_extension(T_ROOM)
extension_room_linear = gamma * KB * T_ROOM / (A0 * K)

# --- phonon energies and zero-point expansion
mass = MASS_U * const.atomic_mass


def phonon_energy(stiffness):
    """hbar*omega in eV for mass*omega^2 = stiffness in eV/nm^2."""
    return const.hbar * np.sqrt(stiffness * const.e / 1e-18 / mass) / const.e


def mean_mode_energy(top_energy, T):
    """Mean energy per mode for omega = omega_top*|sin(q/2)|, in eV."""
    q = (np.arange(2000) + 0.5) * np.pi / 2000
    e = top_energy * np.sin(q / 2)
    return np.mean(e / 2 / np.tanh(e / (2 * KB * T)))


top_energy = phonon_energy(np.linalg.eigvalsh(H0)[-1])
zero_point = top_energy / np.pi


def ground_energy(a):
    return morse[0](a) + phonon_energy(4 * morse[2](a)) / np.pi


best = minimize_scalar(ground_energy, bounds=(0.255, 0.265),
                       method="bounded", options={"xatol": 1e-10})
zero_point_shift = best.x - A0
assert np.isclose(zero_point_shift, gamma * zero_point / (A0 * K), rtol=0.03)

# --- one per cent stretch: frequency, tension, transverse motion
a1 = A0 * (1 + STRETCH)
H1 = ring_hessian(a1, morse[0])
frequency_change = np.sqrt(np.linalg.eigvalsh(H1)[-1]
                           / np.linalg.eigvalsh(H0)[-1]) - 1
assert abs(frequency_change + gamma * STRETCH) < (gamma * STRETCH)**2
tension = float(morse[1](a1))
transverse_top = np.linalg.eigvalsh(ring_hessian(a1, morse[0],
                                                 transverse=True))[-1]
assert np.isclose(transverse_top, 4 * tension / a1, rtol=1e-5)
gamma_transverse = (1 - a1 * morse[2](a1) / tension) / 2
assert np.allclose(mode_gammas(a1, morse[0], transverse=True),
                   gamma_transverse, rtol=1e-3)
transverse_energy = phonon_energy(transverse_top)
shortening_cold = mean_mode_energy(transverse_energy, T_COLD) / tension
shortening_room = mean_mode_energy(transverse_energy, T_ROOM) / tension
# independent check: a rigid bond turning freely in space under tension
pull = tension * a1 / (KB * T_ROOM)
numerator = quad(lambda c: (1 - c) * np.exp(pull * (c - 1)), -1, 1)[0]
denominator = quad(lambda c: np.exp(pull * (c - 1)), -1, 1)[0]
assert np.isclose(numerator / denominator, shortening_room / a1, rtol=2e-3)

# --- second neighbours with the same Morse function, longitudinal modes only:
# the nearest bonds are compressed here, so the chain must be held straight
a_second = brentq(lambda a: morse[1](a) + 2 * morse[1](2 * a), 0.22, A0)
gammas_second = mode_gammas(a_second, morse[0], second=True)


# --- five atoms between fixed walls, end bonds deeper by a given factor
def clamped_gammas(end_factor):
    factors = np.array([end_factor, 1, 1, 1, 1, end_factor], dtype=float)
    logs, lengths = [], []
    for force in (1e-4 * K * A0, -1e-4 * K * A0):
        ext = np.array([brentq(lambda x: f * morse[1](A0 + x) - force,
                               -0.01, 0.01, xtol=1e-15) for f in factors])
        k = factors * morse[2](A0 + ext)
        matrix = (np.diag(k[:-1] + k[1:]) - np.diag(k[1:-1], 1)
                  - np.diag(k[1:-1], -1))
        logs.append(np.log(np.linalg.eigvalsh(matrix)))
        lengths.append(np.log(6 * A0 + ext.sum()))
    return -0.5 * (logs[0] - logs[1]) / (lengths[0] - lengths[1])


assert np.allclose(clamped_gammas(1.0), gamma, rtol=1e-5)
gammas_contact = clamped_gammas(2.0)

# --- breaking of a bond
x_break = brentq(lambda x: morse[2](A0 + x), 0.0, 0.10)
x_top = brentq(lambda x: morse[1](A0 + x) - tension, x_break, 1.0)
barrier = (morse[0](A0 + x_top) - morse[0](a1)
           - tension * (A0 + x_top - a1))
nano_newton = const.e / 1e-9 * 1e9          # nN per (eV/nm)

print(f"Morse depth: {DEPTH:.2f} eV")
print(f"Morse inverse width: {ALPHA:.1f} 1/nm")
print(f"equilibrium spacing a0: {A0:.3f} nm")
print(f"atomic mass: {MASS_U:.0f} u")
print(f"second derivative K: {K:.1f} eV/nm^2")
print(f"K converted: {K * const.e / 1e-18:.1f} N/m")
print(f"third derivative: {V3:.0f} eV/nm^3")
print(f"gamma from formula: {gamma:.4f} (no unit)")
print(f"gamma from ring modes, lowest: {gammas_morse.min():.4f} (no unit)")
print(f"gamma from ring modes, highest: {gammas_morse.max():.4f} (no unit)")
print(f"gamma / 3 (volume convention): {gamma / 3:.4f} (no unit)")
print(f"gamma at fixed k, long waves: {gamma_sound:.4f} (no unit)")
print(f"gamma of 12-6 bond, ring modes: {gammas_lj.mean():.4f} (no unit)")
print(f"harmonic bond, largest |gamma|: "
      f"{np.max(np.abs(gammas_harmonic)):.1e} (no unit)")
print(f"top phonon energy: {top_energy * 1e3:.2f} meV")
print(f"bond stretch in example: {STRETCH * 100:.1f} %")
print(f"frequency change, linear: {-gamma * STRETCH * 100:.2f} %")
print(f"frequency change, full: {frequency_change * 100:.2f} %")
print(f"tension at this stretch: {tension:.3f} eV/nm")
print(f"tension converted: {tension * nano_newton:.3f} nN")
print(f"first-order expansion coefficient, straight classical chain: "
      f"{expansion_coefficient:.3e} 1/K")
print(f"thermal energy at {T_ROOM:.0f} K: {KB * T_ROOM * 1e3:.2f} meV")
print(f"thermal energy at {T_COLD:.0f} K: {KB * T_COLD * 1e3:.3f} meV")
print(f"300 K classical bond extension / a0, linear: "
      f"{extension_room_linear / A0 * 100:.3f} %")
print(f"300 K classical bond extension / a0, quadrature: "
      f"{extension_room / A0 * 100:.3f} %")
print(f"zero-point extension / a0: {zero_point_shift / A0 * 100:.3f} %")
print(f"top transverse phonon energy, stretched: "
      f"{transverse_energy * 1e3:.2f} meV")
print(f"transverse gamma, stretched: {gamma_transverse:.1f} (no unit)")
print(f"transverse shortening / spacing, long chain, 4 K: "
      f"{shortening_cold / a1 * 100:.3f} %")
print(f"transverse shortening / spacing, long chain, 300 K: "
      f"{shortening_room / a1 * 100:.2f} %")
print(f"spacing with second neighbours: {a_second:.5f} nm")
print(f"longitudinal gamma with second neighbours, eight-atom ring, lowest: "
      f"{gammas_second.min():.3f} (no unit)")
print(f"longitudinal gamma with second neighbours, eight-atom ring, highest: "
      f"{gammas_second.max():.3f} (no unit)")
print(f"gamma, 5 atoms, end bonds twice as stiff, lowest: "
      f"{gammas_contact.min():.3f} (no unit)")
print(f"gamma, 5 atoms, end bonds twice as stiff, highest: "
      f"{gammas_contact.max():.3f} (no unit)")
print(f"breaking strain of a bond: {x_break / A0 * 100:.1f} %")
print(f"breaking force: {morse[1](A0 + x_break) * nano_newton:.2f} nN")
print(f"breaking barrier at example tension: {barrier:.3f} eV")
print(f"barrier / thermal energy at 300 K: "
      f"{barrier / (KB * T_ROOM):.1f} (no unit)")
print("all good")
```

Running it gives:

```
Morse depth: 1.20 eV
Morse inverse width: 16.0 1/nm
equilibrium spacing a0: 0.260 nm
atomic mass: 197 u
second derivative K: 614.4 eV/nm^2
K converted: 98.4 N/m
third derivative: -29491 eV/nm^3
gamma from formula: 6.2400 (no unit)
gamma from ring modes, lowest: 6.2400 (no unit)
gamma from ring modes, highest: 6.2400 (no unit)
gamma / 3 (volume convention): 2.0800 (no unit)
gamma at fixed k, long waves: 5.2400 (no unit)
gamma of 12-6 bond, ring modes: 10.5000 (no unit)
harmonic bond, largest |gamma|: 0.0e+00 (no unit)
top phonon energy: 22.84 meV
bond stretch in example: 1.0 %
frequency change, linear: -6.24 %
frequency change, full: -6.13 %
tension at this stretch: 1.501 eV/nm
tension converted: 0.240 nN
first-order expansion coefficient, straight classical chain: 1.295e-05 1/K
thermal energy at 300 K: 25.85 meV
thermal energy at 4 K: 0.345 meV
300 K classical bond extension / a0, linear: 0.388 %
300 K classical bond extension / a0, quadrature: 0.403 %
zero-point extension / a0: 0.110 %
top transverse phonon energy, stretched: 2.20 meV
transverse gamma, stretched: -46.9 (no unit)
transverse shortening / spacing, long chain, 4 K: 0.193 %
transverse shortening / spacing, long chain, 300 K: 6.56 %
spacing with second neighbours: 0.25805 nm
longitudinal gamma with second neighbours, eight-atom ring, lowest: 6.070 (no unit)
longitudinal gamma with second neighbours, eight-atom ring, highest: 6.180 (no unit)
gamma, 5 atoms, end bonds twice as stiff, lowest: 5.990 (no unit)
gamma, 5 atoms, end bonds twice as stiff, highest: 6.739 (no unit)
breaking strain of a bond: 16.7 %
breaking force: 1.54 nN
breaking barrier at example tension: 0.806 eV
barrier / thermal energy at 300 K: 31.2 (no unit)
all good
```
